# Power-law growth of ultrathin oxide on silicon as a rate law: a program that tests the result

```python
"""Result under test: x(t) = a (t+t0)^b is equivalent, for x > 0, to
dx/dt = K x^(-m), m = 1/b - 1, K = b a^(1/b), t0 = (x_initial/a)^(1/b).
x: oxide thickness (nm), t: time (min), a: prefactor (nm/min^b).
Comparison law: dx/dt = B/(A+2x), steady diffusion plus interface reaction,
with an optional thin-film term C exp(-x/L).
All material parameters are round or rough values for dry O2 on Si. Both
linear rates are on the low side: about 0.16 and 0.27 nm/min are commonly
quoted for the (100) and (111) faces at 1173 K and 1 atm.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp, quad
from scipy.optimize import curve_fit, brentq


def history(t, a, b, t0):
    return a * (t + t0)**b


def rate_law(x, a, b):
    return b * a**(1 / b) * x**(1 - 1 / b)


def first_derivative(f, u, h):
    return (f(u + h) - f(u - h)) / (2 * h)


def second_derivative(f, u, h):
    return (f(u + h) - 2 * f(u) + f(u - h)) / h**2


def integrate_rate(rate, x_start, times):
    sol = solve_ivp(lambda t, y: [rate(y[0])], (0, times[-1]), [x_start],
                    t_eval=times, rtol=1e-10, atol=1e-12)
    assert sol.success
    return sol.y[0]


# Inputs
a1, b1, T1 = 0.9, 0.70, 1173.15
a2, b2, T2 = 2.4, 0.74, 1273.15
x_initial, t_end, x_ref = 1.5, 30.0, 5.0
B, linear_rate = 70.0, 0.10           # nm^2/min, nm/min
A = B / linear_rate
C, L = 0.40, 7.0                      # nm/min, nm
solubility_ratio = 2e-6               # dissolved O2 / O2 built into oxide
linear_rate_other_face = 0.17         # nm/min, faster crystal face
roughness = 0.2                       # nm, rms

# Equivalence in both directions, for slowing, linear and accelerating growth
times = np.linspace(0, t_end, 16)
for b in (0.4, 0.7, 1.0, 1.3):
    t0_test = (x_initial / a1)**(1 / b)
    for t in (1.0, 10.0, 30.0):
        slope = first_derivative(lambda s: history(s, a1, b, t0_test), t, 1e-3)
        assert np.isclose(slope, rate_law(history(t, a1, b, t0_test), a1, b),
                          rtol=1e-6)
    K_test = b * a1**(1 / b)
    numeric = integrate_rate(lambda x: K_test * x**(1 - 1 / b),
                             x_initial, times)
    assert np.allclose(numeric, history(times, a1, b, t0_test), rtol=1e-7)

m = 1 / b1 - 1
K = b1 * a1**(1 / b1)
t0 = (x_initial / a1)**(1 / b1)


def film(t):
    return history(t, a1, b1, t0)


# Local exponent from the history alone, and the misleading log-log slope
t_probe = 5.0
exponent_numeric = (film(t_probe) * second_derivative(film, t_probe, 1e-2)
                    / first_derivative(film, t_probe, 1e-2)**2)
assert np.isclose(exponent_numeric, -m, rtol=1e-4)
loglog_slope = b1 * t_probe / (t_probe + t0)
loglog_numeric = first_derivative(lambda u: np.log(film(np.exp(u))),
                                  np.log(t_probe), 1e-4)
assert np.isclose(loglog_slope, loglog_numeric, rtol=1e-6)

# Growth resistance W = dt/dx and its slope, from the inverse history
W_ref = x_ref**m / K
W_slope = m * x_ref**(m - 1) / K


def time_at(x):
    return brentq(lambda t: film(t) - x, 0, 1000, xtol=1e-12, rtol=1e-13)


assert np.isclose(first_derivative(time_at, x_ref, 0.02), W_ref, rtol=1e-4)
assert np.isclose(second_derivative(time_at, x_ref, 0.02), W_slope, rtol=1e-3)


# Steady diffusion plus reaction: solve the discretized diffusion problem
def diffusion_rate(x):
    return B / (A + 2 * x)


D = B / (2 * solubility_ratio)        # nm^2/min
k_reaction = 2 * D / A                # nm/min
for x in (5.0, 100.0, 1000.0):
    n = 40
    h = x / n
    matrix = np.zeros((n + 1, n + 1))
    source = np.zeros(n + 1)
    matrix[0, 0], source[0] = 1, 1
    for i in range(1, n):
        matrix[i, i - 1:i + 2] = (1, -2, 1)
    matrix[n, n - 1:] = (1, -1 - k_reaction * h / D)
    concentration = np.linalg.solve(matrix, source)
    flux_rate = k_reaction * concentration[-1] * solubility_ratio
    assert np.isclose(flux_rate, diffusion_rate(x), rtol=1e-8)


def diffusion_history(t):
    s = t + (x_ref**2 + A * x_ref) / B
    return (-A + np.sqrt(A**2 + 4 * B * s)) / 2


diffusion_exponent = -2 * x_ref / (A + 2 * x_ref)
numeric = (x_ref * second_derivative(diffusion_history, 0.0, 1.0)
           / first_derivative(diffusion_history, 0.0, 1.0)**2)
assert np.isclose(numeric, diffusion_exponent, rtol=1e-4)
b_diffusion = 1 / (1 - diffusion_exponent)
slope_ratio = W_slope / (2 / B)
assert slope_ratio > 3 and b_diffusion > 0.95

x_ceiling = (B / (2 * K))**(1 / (1 - m))
root = brentq(lambda x: rate_law(x, a1, b1) - B / (2 * x), 1, 1e5)
assert np.isclose(root, x_ceiling, rtol=1e-8)

# Activation energies between the two temperatures
k_eV = constants.k / constants.e
beta_step = 1 / (k_eV * T1) - 1 / (k_eV * T2)

E_K = 2.0
K_hot = K * np.exp(E_K * beta_step)
a_found = []
for K_now in (K, K_hot):
    x_run = integrate_rate(lambda x: K_now * x**(-m), x_initial, times)
    a_found.append(((x_run[-1]**(1 / b1) - x_run[0]**(1 / b1)) / t_end)**b1)
E_a_fixed_b = np.log(a_found[1] / a_found[0]) / beta_step
assert np.isclose(E_a_fixed_b, b1 * E_K, rtol=1e-6)


def prefactor_from_history(a, b, minutes_per_unit):
    """Slope of x^(1/b) against time in the chosen unit, to the power b."""
    start = (x_initial / a)**(1 / b)
    xs = history(np.array([0.0, t_end]), a, b, start)
    return ((xs[1]**(1 / b) - xs[0]**(1 / b))
            / (t_end / minutes_per_unit))**b


E_minutes, E_hours = [
    np.log(prefactor_from_history(a2, b2, u)
           / prefactor_from_history(a1, b1, u)) / beta_step for u in (1, 60)]
assert np.isclose(E_hours - E_minutes, (b2 - b1) * np.log(60) / beta_step)


def energy_at(x):
    """Energy from numerical slopes of both histories at thickness x."""
    slopes = []
    for a, b in ((a1, b1), (a2, b2)):
        s = (x / a)**(1 / b)
        slopes.append(first_derivative(lambda u: history(u, a, b, 0), s,
                                       1e-4 * s))
    return np.log(slopes[1] / slopes[0]) / beta_step


E_2, E_5, E_10 = energy_at(2.0), energy_at(5.0), energy_at(10.0)
assert np.isclose(E_10 - E_2, (1 / b1 - 1 / b2) * np.log(5) / beta_step,
                  rtol=1e-5)


# A different rate law that the power law can imitate
def thin_film_rate(x):
    return diffusion_rate(x) + C * np.exp(-x / L)


def thin_film_m(x):
    return -first_derivative(lambda u: np.log(thin_film_rate(np.exp(u))),
                             np.log(x), 1e-4)


other = integrate_rate(thin_film_rate, x_initial, times)
fit, _ = curve_fit(history, times, other, p0=(a1, b1, t0),
                   bounds=(1e-6, np.inf))
residual = history(times, *fit) - other
rms = np.sqrt(np.mean(residual**2))
assert rms < 0.1
m_fit = 1 / fit[1] - 1
assert thin_film_m(2.0) < m_fit < thin_film_m(9.0)
time_from_zero = quad(lambda x: 1 / thin_film_rate(x), 0, x_initial)[0]

# Sizes of neglected effects
rate_ref = rate_law(x_ref, a1, b1)
other_face = B / (B / linear_rate_other_face + 2 * x_ref)
face_effect = (other_face - diffusion_rate(x_ref)) / rate_ref
kelvin_effect = E_5 / (k_eV * T1**2)
nodes, weights = np.polynomial.hermite_e.hermegauss(12)
mean_rate = np.sum(weights * rate_law(x_initial + roughness * nodes, a1, b1))
mean_rate /= np.sum(weights)
rough_effect = mean_rate / rate_law(x_initial, a1, b1) - 1
x_end = film(t_end)
transit = x_end**2 / D
bulk_share = (2 * x_end / B) * rate_law(x_end, a1, b1)

print(f"Set 1: a={a1} nm/min^b, b={b1}, T={T1} K")
print(f"Set 2: a={a2} nm/min^b, b={b2}, T={T2} K")
print(f"Initial thickness {x_initial} nm, run {t_end} min")
print(f"m = 1/b-1: {m:.4f}")
print(f"K: {K:.4f} nm^(1/b)/min")
print(f"t0: {t0:.3f} min")
for t in (0, 5, 10, 30):
    print(f"t={t} min: x={film(t):.3f} nm, "
          f"rate={rate_law(film(t), a1, b1):.4f} nm/min")
print(f"Rate at 5 nm: {rate_ref:.4f} nm/min = {10*rate_ref:.3f} angstrom/min")
print(f"Log-log slope at 5 min: {loglog_slope:.3f}")
print(f"Local rate exponent from history: {exponent_numeric:.4f}")
print(f"Resistance W at 5 nm: {W_ref:.3f} min/nm")
print(f"Slope dW/dx at 5 nm: {W_slope:.4f} min/nm^2")
print(f"Rough B: {B} nm^2/min, B/A: {linear_rate} nm/min, A: {A:.0f} nm")
print(f"Bulk diffusion slope 2/B: {2/B:.4f} min/nm^2")
print(f"Ratio of slopes: {slope_ratio:.2f}")
print(f"Diffusion-reaction rate at 5 nm: {diffusion_rate(x_ref):.4f} nm/min")
print(f"Its rate exponent at 5 nm: {diffusion_exponent:.4f}")
print(f"Its local b at 5 nm: {b_diffusion:.4f}")
print(f"Ceiling broken above: {x_ceiling:.0f} nm")
print(f"Inverse-temperature step: {beta_step:.4f} 1/eV")
print(f"Fixed b: E of K {E_K} eV, E of a {E_a_fixed_b:.3f} eV")
print(f"Varying b: E of a, minutes {E_minutes:.3f} eV")
print(f"Varying b: E of a, hours {E_hours:.3f} eV")
print(f"E of rate at 2 nm: {E_2:.3f} eV")
print(f"E of rate at 5 nm: {E_5:.3f} eV")
print(f"E of rate at 10 nm: {E_10:.3f} eV")
print(f"Thin-film law: C={C} nm/min, L={L} nm")
print(f"Its thickness at 30 min: {other[-1]:.3f} nm")
print(f"Fit: a={fit[0]:.3f} nm/min^b, b={fit[1]:.3f}, t0={fit[2]:.3f} min")
print(f"Fit misfit: rms {rms:.3f} nm, max {np.max(abs(residual)):.3f} nm")
print(f"Fitted m: {m_fit:.3f}")
print(f"True m at 2 nm: {thin_film_m(2.0):.3f}")
print(f"True m at 9 nm: {thin_film_m(9.0):.3f}")
print(f"Thin-film law, time from 0 to 1.5 nm: {time_from_zero:.2f} min")
print(f"Rough B/A of faster face: {linear_rate_other_face} nm/min")
print(f"Orientation effect on rate at 5 nm: {100*face_effect:.1f} %")
print(f"Effect of 1 K on rate at 5 nm: {100*kelvin_effect:.2f} %")
print(f"Roughness {roughness} nm, rate at 1.5 nm: {100*rough_effect:.2f} %")
print(f"Rough solubility ratio: {solubility_ratio:.1e}")
print(f"Oxidant diffusivity: {D:.2e} nm^2/min")
print(f"Oxidant transit time at 30 min: {transit:.1e} min")
print(f"Bulk diffusion share of W at 30 min: {100*bulk_share:.1f} %")
print("every check passed")
```

Printed output:

```
Set 1: a=0.9 nm/min^b, b=0.7, T=1173.15 K
Set 2: a=2.4 nm/min^b, b=0.74, T=1273.15 K
Initial thickness 1.5 nm, run 30.0 min
m = 1/b-1: 0.4286
K: 0.6022 nm^(1/b)/min
t0: 2.075 min
t=0 min: x=1.500 nm, rate=0.5061 nm/min
t=5 min: x=3.540 nm, rate=0.3503 nm/min
t=10 min: x=5.147 nm, rate=0.2984 nm/min
t=30 min: x=10.199 nm, rate=0.2226 nm/min
Rate at 5 nm: 0.3021 nm/min = 3.021 angstrom/min
Log-log slope at 5 min: 0.495
Local rate exponent from history: -0.4286
Resistance W at 5 nm: 3.310 min/nm
Slope dW/dx at 5 nm: 0.2837 min/nm^2
Rough B: 70.0 nm^2/min, B/A: 0.1 nm/min, A: 700 nm
Bulk diffusion slope 2/B: 0.0286 min/nm^2
Ratio of slopes: 9.93
Diffusion-reaction rate at 5 nm: 0.0986 nm/min
Its rate exponent at 5 nm: -0.0141
Its local b at 5 nm: 0.9861
Ceiling broken above: 1223 nm
Inverse-temperature step: 0.7770 1/eV
Fixed b: E of K 2.0 eV, E of a 1.400 eV
Varying b: E of a, minutes 1.262 eV
Varying b: E of a, hours 1.473 eV
E of rate at 2 nm: 1.857 eV
E of rate at 5 nm: 1.948 eV
E of rate at 10 nm: 2.017 eV
Thin-film law: C=0.4 nm/min, L=7.0 nm
Its thickness at 30 min: 9.736 nm
Fit: a=0.918 nm/min^b, b=0.683, t0=1.944 min
Fit misfit: rms 0.032 nm, max 0.054 nm
Fitted m: 0.464
True m at 2 nm: 0.216
True m at 9 nm: 0.695
Thin-film law, time from 0 to 1.5 nm: 3.27 min
Rough B/A of faster face: 0.17 nm/min
Orientation effect on rate at 5 nm: 22.3 %
Effect of 1 K on rate at 5 nm: 1.64 %
Roughness 0.2 nm, rate at 1.5 nm: 0.57 %
Rough solubility ratio: 2.0e-06
Oxidant diffusivity: 1.75e+07 nm^2/min
Oxidant transit time at 30 min: 5.9e-06 min
Bulk diffusion share of W at 30 min: 6.5 %
every check passed
```
